# The Madelung potential in MgO and the binding of the oxide ion: a numerical check

```python
"""
Result under test: in rock-salt MgO with formal charges +2 and -2 the potential
at an oxygen nucleus is V = 2 M k / d (about 24 V), and the well it forms binds
the second extra electron of O2-, which is unbound in vacuum.
M: Madelung constant; d: Mg-O distance (nm); k = e/(4 pi eps0) in V nm.
I: energy to remove one electron from O2- in the well; C = e V - I.
Ion energies: UHF, then CCSD(T) for oxygen and MP2 for magnesium, 1s core frozen.
The well is the spherical average of the point-ion potential, cut at its first zero.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, cc, mp, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
k = const.e / (4 * np.pi * const.epsilon_0) * 1e9
a = 0.421
d = a / 2


def lattice_sum(points, half_width=8, dim=3):
    """Potential of unit alternating charges, units k/d; central anion omitted."""
    axis = np.arange(-half_width, half_width + 1)
    sites = np.stack(np.meshgrid(*[axis] * dim, indexing="ij"), -1).reshape(-1, dim)
    sites = sites[np.any(sites != 0, axis=1)]
    weight = 0.5 ** np.sum(np.abs(sites) == half_width, axis=1)
    charge = np.where(sites.sum(axis=1) % 2 == 1, 1.0, -1.0) * weight
    return np.array([np.sum(charge / np.linalg.norm(sites - p, axis=1))
                     for p in np.atleast_2d(points)])


def sphere_rule(n_theta):
    """Unit vectors and weights (sum 1) of a product rule on the sphere."""
    z, wz = np.polynomial.legendre.leggauss(n_theta)
    phi = 2 * np.pi * (np.arange(2 * n_theta) + 0.5) / (2 * n_theta)
    zz, pp = np.meshgrid(z, phi, indexing="ij")
    s = np.sqrt(1 - zz**2)
    vectors = np.stack([s * np.cos(pp), s * np.sin(pp), zz], -1).reshape(-1, 3)
    return vectors, np.repeat(wz / 2, 2 * n_theta) / (2 * n_theta)


# Madelung constant: direct charge sum against an independent series
M_direct = lattice_sum(np.zeros(3), 16)[0]
odd = np.arange(1, 30, 2)
mm, nn = np.meshgrid(odd, odd)
M = 12 * np.pi * np.sum(1 / np.cosh(np.pi / 2 * np.hypot(mm, nn))**2)
assert abs(M_direct - M) < 1e-3
V = 2 * M * k / d
assert 23 < V < 25
r0 = d / (1 - M / 6)
assert d < r0 < np.sqrt(2) * d


def mean_potential(r):
    """Spherically averaged site potential (V) for r in nm, zero beyond r0."""
    r = np.asarray(r, dtype=float)
    outer = V - 12 * k * (1 / d - 1 / np.maximum(r, d))
    return np.where(r < r0, outer, 0.0)


vectors, weights = sphere_rule(30)
for ratio in (0.7, 1.2):
    direct = 2 * k / d * np.dot(weights, lattice_sum(ratio * vectors))
    assert abs(direct - mean_potential(ratio * d)) < 0.03
V_12 = float(mean_potential(1.2 * d))

# Quadrature inside the well, split at the kink of the potential
ang, w_ang = sphere_rule(8)
radial, w_rad = [], []
for low, high, n in ((0, d / BOHR_NM, 180), (d / BOHR_NM, r0 / BOHR_NM, 30)):
    x, w = np.polynomial.legendre.leggauss(n)
    radial.append((high - low) / 2 * x + (high + low) / 2)
    w_rad.append((high - low) / 2 * w)
radial, w_rad = np.concatenate(radial), np.concatenate(w_rad)
coords = (radial[:, None, None] * ang[None]).reshape(-1, 3)
volume = (4 * np.pi * (w_rad * radial**2)[:, None] * w_ang[None]).ravel()
r_nm = np.repeat(radial, len(ang)) * BOHR_NM


def well_matrices(mol):
    """Electron energy in the well (hartree), and overlap inside radius d."""
    ao = mol.eval_gto("GTOval_sph", coords)
    well = -ao.T @ (ao * (volume * mean_potential(r_nm) / HARTREE)[:, None])
    inside = ao.T @ (ao * (volume * (r_nm < d))[:, None])
    return well, inside


def mean_field(symbol, charge, spin, basis, scale=0.0, dm0=None):
    """UHF; closed shells start from equal spin densities."""
    mol = gto.M(atom=symbol + " 0 0 0", charge=charge, spin=spin,
                basis={symbol: basis}, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-9
    mf.max_cycle = 200
    if scale:
        hcore = scf.hf.get_hcore(mol) + scale * well_matrices(mol)[0]
        mf.get_hcore = lambda *args, **kwargs: hcore
    if spin == 0 and dm0 is None:
        guess = np.asarray(mf.get_init_guess())
        dm0 = np.array([guess.mean(axis=0)] * 2)
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def correlated(mf):
    """CCSD(T) total energy in eV."""
    solver = cc.UCCSD(mf, frozen=1)
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    return (solver.e_tot + solver.ccsd_t()) * HARTREE


def second_order(mf):
    """MP2 total energy in eV."""
    solver = mp.UMP2(mf, frozen=1)
    correlation = solver.kernel()[0]
    return (mf.e_tot + correlation) * HARTREE


def sp_functions(*exponents):
    return [[l, [alpha, 1.0]] for l in (0, 1) for alpha in exponents]


DZ = gto.basis.load("aug-cc-pvdz", "O")
# The tail of the confined ion near the wall needs these added functions
TAIL = sp_functions(0.03, 0.012)
DZ_WELL = DZ + TAIL
TZ_WELL = gto.basis.load("aug-cc-pvtz", "O") + TAIL

# Ions in the crystal well: tail repair, then the effect of more diffuse functions
well1 = mean_field("O", -1, 1, DZ_WELL, 1.0)
well2 = mean_field("O", -2, 0, DZ_WELL, 1.0)
plain = mean_field("O", -2, 0, DZ, 1.0)
roomy = mean_field("O", -2, 0, DZ_WELL + sp_functions(0.004, 0.0013), 1.0)
tail_change = (well2.e_tot - plain.e_tot) * HARTREE
diffuse_change = (roomy.e_tot - well2.e_tot) * HARTREE
print(f"UHF O2- in well, change from tail functions: {tail_change:.4f} eV",
      flush=True)
print(f"UHF O2- in well, change from more diffuse s,p: {diffuse_change:.4f} eV",
      flush=True)
assert abs(diffuse_change) < 0.05

I = correlated(well1) - correlated(well2)
C = V - I
assert I > 0
I_mp2_small = second_order(well1) - second_order(well2)
I_mp2_large = (second_order(mean_field("O", -1, 1, TZ_WELL, 1.0))
               - second_order(mean_field("O", -2, 0, TZ_WELL, 1.0)))
basis_shift = I_mp2_large - I_mp2_small
assert abs(basis_shift) < 1.0
well_op, inside = well_matrices(well2.mol)
assert abs(inside[0, 0] - 1) < 1e-5
dm1, dm2 = well1.make_rdm1().sum(axis=0), well2.make_rdm1().sum(axis=0)
outside1 = 9 - np.sum(inside * dm1)
outside2 = 10 - np.sum(inside * dm2)
well_gain = np.sum(well_op * (dm1 - dm2)) * HARTREE
assert 0.8 * V < well_gain < 1.001 * V

# Free atom and ions
E_atom = correlated(mean_field("O", 0, 2, DZ))
E_vac1 = correlated(mean_field("O", -1, 1, DZ))
E_vac2 = correlated(mean_field("O", -2, 0, DZ))
first_affinity = E_atom - E_vac1
vacuum_excess = E_vac2 - E_vac1
assert first_affinity > 0 and vacuum_excess > 0

# Offer the extra electron more and more room in vacuum
escape = []
for n in (2, 4, 6):
    basis = DZ + [[0, [0.02 / 4**j, 1.0]] for j in range(n)]
    ion = mean_field("O", -1, 1, basis)
    occupation = np.array(ion.mo_occ).copy()
    occupation[0][5] = 1
    start = ion.make_rdm1(ion.mo_coeff, occupation)
    pair = mean_field("O", -2, 2, basis, dm0=start)
    escape.append((pair.e_tot - ion.e_tot) * HARTREE)
assert escape[0] > escape[1] > escape[2] > 0 and escape[2] < 0.3

# Reduced ionic charge: a shallower point-ion well, to test how I follows V
q_low = 1.7
I_low = (correlated(mean_field("O", -1, 1, DZ_WELL, q_low / 2))
         - correlated(mean_field("O", -2, 0, DZ_WELL, q_low / 2)))
V_low = V * q_low / 2
slope = (I - I_low) / (V - V_low)
assert 0.8 < slope < 1.02

# Transfer of one electron per pair, Mg+ O- to Mg2+ O2-, at fixed spacing.
# Approximation: C has O- in the full well, but in Mg+ O- the well is half as deep
mg_basis = gto.basis.load("def2-tzvpp", "Mg")
I2_Mg = (second_order(mean_field("Mg", 2, 0, mg_basis))
         - second_order(mean_field("Mg", 1, 1, mg_basis)))
q_nodes = np.linspace(1, 2, 11)
work = 2 * q_nodes * M_direct * k / d
charging = np.sum((work[1:] + work[:-1]) / 2 * np.diff(q_nodes))
gain = 3 * M * k / d
assert abs(charging - gain) < 0.03
net = gain - I2_Mg - C
d_even = 3 * M * k / (I2_Mg + C)
assert net > 0 and d_even > d

# Sizes of neglected effects
eps_optical, half_band = 3.0, 2.5
polarisation = k / (2 * d) * (1 - 1 / eps_optical)
remaining = I_low - polarisation - half_band
assert remaining > 0
expansion, heating = 1.3e-5, 1000.0
V_hot = V / (1 + expansion * heating)
M_plane = lattice_sum(np.zeros(2), 40, dim=2)[0]
V_surface = (M_plane + M) * k / d
r_probe = 0.1
directions = np.array([[1, 0, 0], np.ones(3) / np.sqrt(3)])
V_100, V_111 = 2 * k / d * lattice_sum(r_probe / d * directions)
field = 10.0
field_drop = field * 0.1 * d


def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Lattice constant a (rough)", a, "nm", 3)
show("Mg-O distance d", d, "nm", 4)
show("Coulomb constant k", k, "V nm", 4)
show("Madelung constant M", M, "", 5)
show("Potential at oxygen V", V, "V")
show("Mean potential at 1.2 d", V_12, "V")
show("First zero of mean potential r0", r0, "nm", 4)
show("Second-shell radius", np.sqrt(2) * d, "nm", 4)
print("Oxygen: CCSD(T)/aug-cc-pVDZ unless marked; well adds tail s,p")
show("Vacuum: first electron affinity of O", first_affinity, "eV")
show("Vacuum: E(O2-) - E(O-), closed shell", vacuum_excess, "eV")
for n, value in zip((2, 4, 6), escape):
    show(f"Vacuum UHF triplet excess, {n} diffuse s added", value, "eV")
show("Well: removal energy I of O2-", I, "eV")
show("MP2 change of I, aug-cc-pVDZ to aug-cc-pVTZ", basis_shift, "eV")
show("Effective cost C = eV - I", C, "eV")
show("UHF well-energy gain of extra electron", well_gain, "eV")
show("UHF electrons outside d, O-", outside1, "", 3)
show("UHF electrons outside d, O2-", outside2, "", 3)
show("Reduced ionic charge (illustrative)", q_low, "e", 1)
show("V at reduced charge", V_low, "V")
show("I at reduced charge", I_low, "eV")
show("Slope dI/d(eV)", slope, "", 3)
show("Mg+ ionisation, MP2/def2-TZVPP", I2_Mg, "eV")
show("Lattice gain, charges 1 to 2, per pair", gain, "eV")
show("Net gain per pair at fixed d", net, "eV")
show("Mg-O distance for zero net gain if C kept its value at d", d_even, "nm", 3)
show("Optical permittivity (rough)", eps_optical, "", 1)
show("Polarisation lowering of I (Born)", polarisation, "eV")
show("Valence-band half-width (rough)", half_band, "eV", 1)
show("I left after all three reductions", remaining, "eV")
show("Linear expansion (rough)", expansion * 1e6, "1e-6/K", 1)
show("Heating", heating, "K", 0)
show("V after heating", V_hot, "V")
show("V at ideal (001) surface oxygen", V_surface, "V")
show("Off-centre probe distance", r_probe, "nm", 1)
show("V at probe, toward Mg [100]", V_100, "V")
show("V at probe, along [111]", V_111, "V")
show("Applied field", field, "MV/cm", 0)
show("Field drop over d", field_drop, "V", 3)
print("OK")
```

Printed output:

```
UHF O2- in well, change from tail functions: -0.5263 eV
UHF O2- in well, change from more diffuse s,p: -0.0301 eV
Lattice constant a (rough): 0.421 nm
Mg-O distance d: 0.2105 nm
Coulomb constant k: 1.4400 V nm
Madelung constant M: 1.74756
Potential at oxygen V: 23.91 V
Mean potential at 1.2 d: 10.23 V
First zero of mean potential r0: 0.2970 nm
Second-shell radius: 0.2977 nm
Oxygen: CCSD(T)/aug-cc-pVDZ unless marked; well adds tail s,p
Vacuum: first electron affinity of O: 1.19 eV
Vacuum: E(O2-) - E(O-), closed shell: 6.74 eV
Vacuum UHF triplet excess, 2 diffuse s added: 2.31 eV
Vacuum UHF triplet excess, 4 diffuse s added: 0.51 eV
Vacuum UHF triplet excess, 6 diffuse s added: 0.12 eV
Well: removal energy I of O2-: 13.78 eV
MP2 change of I, aug-cc-pVDZ to aug-cc-pVTZ: 0.26 eV
Effective cost C = eV - I: 10.13 eV
UHF well-energy gain of extra electron: 22.57 eV
UHF electrons outside d, O-: 0.044
UHF electrons outside d, O2-: 0.164
Reduced ionic charge (illustrative): 1.7 e
V at reduced charge: 20.32 V
I at reduced charge: 10.46 eV
Slope dI/d(eV): 0.926
Mg+ ionisation, MP2/def2-TZVPP: 14.87 eV
Lattice gain, charges 1 to 2, per pair: 35.86 eV
Net gain per pair at fixed d: 10.86 eV
Mg-O distance for zero net gain if C kept its value at d: 0.302 nm
Optical permittivity (rough): 3.0
Polarisation lowering of I (Born): 2.28 eV
Valence-band half-width (rough): 2.5 eV
I left after all three reductions: 5.68 eV
Linear expansion (rough): 13.0 1e-6/K
Heating: 1000 K
V after heating: 23.60 V
V at ideal (001) surface oxygen: 23.01 V
Off-centre probe distance: 0.1 nm
V at probe, toward Mg [100]: 26.68 V
V at probe, along [111]: 22.54 V
Applied field: 10 MV/cm
Field drop over d: 0.210 V
OK
```
